# Does the second-harmonic minimum of a gated Si/SiO2 interface mark flat band?

## Question

I measure the second-harmonic (SH) intensity reflected from a p-type Si/SiO2 capacitor with a semitransparent gate, while sweeping the gate voltage. The drive is at 800 nm. My reasoning was that the dc field in the silicon breaks inversion symmetry, so the SH field is proportional to the dc field and the intensity to its square. The minimum should then sit at zero field, which is flat band, and its voltage should give me the oxide charge.

The minimum is clear, but the intensity there is not zero, and capacitance-voltage data put flat band somewhere else. Can a background signal move the minimum, or does it merely lift the curve? If it moves, by how much, and is the minimum still useful?

## Answer

A background that adds to the *intensity* would only lift the curve. A background coherent with the field-induced signal adds to the *amplitude*, and the cross term generally moves the minimum.

### The two amplitudes

I use atomic units in the algebra (\(e=\hbar=1\), \(4\pi\epsilon_0=1\)) and the time factor \(e^{-i\omega t}\). Let \(z\) point into the silicon, let \(\psi\) be the band-bending potential, positive in depletion, and let \(E=-d\psi/dz\).

Take a (001) silicon surface and an s-polarized drive, and detect p-polarized SH light. The drive varies as \(e^{ik_1z}\), so the field-induced polarization is \(P_z\propto E(z)e^{2ik_1z}\). The SH magnetic field \(H\), parallel to the surface, obeys

\[
H''+k_2^2H=C\,E(z)\,e^{2ik_1z},
\]

where \(k_1,k_2\) are the complex normal wave numbers in silicon and \(C\) does not depend on bias. Multiply by \(w=e^{ik_2z}\), which satisfies \(w''+k_2^2w=0\), and integrate:

\[
\left[wH'-Hw'\right]_0^\infty=C\int_0^\infty E(z)e^{i(2k_1+k_2)z}dz .
\]

Absorption removes the upper limit. At the surface, the outgoing wave in the layers above imposes \(H'(0)=-i\beta H(0)\), with \(\beta\) independent of bias. Hence

\[
i(\beta+k_2)H(0)=C J,\qquad J=\int_0^\infty E(z)e^{iKz}dz,\qquad K=2k_1+k_2 .
\]

Everything that does not depend on the dc field (interface dipoles, the bulk quadrupole response, the gate) goes into one complex constant \(A\). Dividing it by the field-induced susceptibility and the common optical factors makes \(A\) a voltage, like \(J\). The intensity, up to a constant factor, is

\[
I=|A+J|^2=|A|^2+2\,\mathrm{Re}(A^*J)+|J|^2 .
\]

At flat band \(J=0\) and \(I=|A|^2\). If \(A=0\), flat band has the lowest possible intensity, zero, and your argument works. Otherwise the middle term matters, because it is linear in a small field while \(|J|^2\) is quadratic.

### The signal near flat band

Assume uniform doping and classical carriers in equilibrium, with bulk densities \(p_0\) and \(n_0\). With \(u=\psi/kT\), Poisson's equation is

\[
\psi''=-\frac{4\pi}{\varepsilon}\rho,\qquad
\rho=p_0(e^{-u}-1)-n_0(e^u-1).
\]

Multiplying by \(\psi'\) and integrating from the neutral bulk gives the field at any bending:

\[
E^2=\frac{8\pi kT}{\varepsilon}\left[p_0h(-u)+n_0h(u)\right],\qquad h(u)=e^u-1-u .
\]

Since \(E\,dz=-d\psi\), the signal can also be written \(J=\int_0^{\psi_s}e^{iKz(\psi)}d\psi\), where \(\psi_s\) is the surface value. This is the form used for the numbers below.

For small bending and \(n_0\ll p_0\), define the Debye length by \(L^2=\varepsilon kT/(4\pi p_0)\). Then

\[
L^2u''=1-e^{-u}=u-\tfrac12u^2+\cdots .
\]

Let \(s=\psi_s/kT\) and try \(u=se^{-z/L}+s^2v\). At order \(s^2\),

\[
L^2v''-v=-\tfrac12e^{-2z/L},\qquad v(0)=0,\quad v(\infty)=0 .
\]

A trial term \(ce^{-2z/L}\) requires \((4-1)c=-1/2\), so \(c=-1/6\). The surface condition then gives \(v=(e^{-z/L}-e^{-2z/L})/6\).

Now \(J=-kT\int_0^\infty u'e^{iKz}dz\). Each term \(e^{-mz/L}\) in \(u\) contributes \(m/(m-i\kappa)\), with \(\kappa=KL\). Collecting terms,

\[
J=\psi_s j_1+\frac{\psi_s^2}{kT}j_2+\cdots,
\]

\[
j_1=\frac1{1-i\kappa},\qquad
j_2=\frac16\left(\frac1{1-i\kappa}-\frac2{2-i\kappa}\right)
=\frac{i\kappa}{6(1-i\kappa)(2-i\kappa)} .
\]

Insert this into the intensity:

\[
I=|A|^2+2\psi_s\mathrm{Re}(A^*j_1)
+\psi_s^2\left[|j_1|^2+\frac{2}{kT}\mathrm{Re}(A^*j_2)\right]+\cdots .
\]

Therefore

\[
\left.\frac{dI}{d\psi_s}\right|_{\rm flat\ band}=2\,\mathrm{Re}(A^*j_1).
\]

Unless this vanishes, the intensity falls on one side of flat band, and flat band cannot be the minimum. A negative slope means that it falls towards depletion. The gate voltage rises monotonically with \(\psi_s\), so the same holds on the voltage axis.

### Quadrature is not a full rescue

The slope vanishes when \(A\) and \(j_1\) differ in phase by 90 degrees. Write \(A=i\sigma|A|j_1/|j_1|\), with \(\sigma=\pm1\). Then

\[
A^*j_2=-i\sigma|A|\frac{j_1^*j_2}{|j_1|}
=-i\sigma|A||j_1|\frac{j_2}{j_1},
\]

and the coefficient of \(\psi_s^2\) becomes

\[
|j_1|^2+\frac{2\sigma}{kT}|A||j_1|\,\mathrm{Im}\frac{j_2}{j_1}.
\]

In the example below \(\mathrm{Im}(j_2/j_1)>0\). For \(\sigma=+1\) flat band is then a local minimum. For \(\sigma=-1\) it becomes a local *maximum* once

\[
|A|>\frac{kT|j_1|}{2\,\mathrm{Im}(j_2/j_1)} .
\]

The cause is the asymmetry of the space charge: holes pile up in accumulation, whereas the depletion charge is limited by the doping.

### Where the minimum goes in depletion

Integrating \(J\) by parts twice gives

\[
J=\frac{iE_s}{K}-\frac1{K^2}\left[E'(0)+\int_0^\infty E''e^{iKz}dz\right],
\]

where \(E_s\) is the surface field. In depletion \(E'(0)=-4\pi N_a/\varepsilon\equiv-c\), with \(N_a\) the acceptor density. The last integral comes from the depletion edge, whose width is of order \(L\). If \(|\kappa|\gg1\), the phase factor varies rapidly across the edge, and both the integral and its change with bias are small. What remains is

\[
J\simeq\frac{iE_s}{K}+\frac{c}{K^2}.
\]

Multiply \(A+J\) by \(K\) and separate real and imaginary parts:

\[
|K|^2I\simeq\left[\mathrm{Re}(KA+c/K)\right]^2+\left[E_s+\mathrm{Im}(KA+c/K)\right]^2 .
\]

The second square vanishes at the minimum. Dropping the small \(\mathrm{Im}(c/K)\),

\[
E_{s,\min}\simeq-\mathrm{Im}(KA).
\]

The part of \(A\) that the field can cancel sets the displacement; the rest leaves a nonzero intensity. This law needs a positive result well inside depletion. It fails in accumulation, where the field changes within the depth that the SH light samples.

### A worked case

Take a 10 nm oxide, \(10^{17}\) cm⁻³ acceptors, 300 K and incidence at 45 degrees. Rough silicon indices, \(3.7+0.006i\) for the drive and \(5.6+0.4i\) for the SH, give \(K=0.1443+0.0064i\) nm⁻¹. The coherent depth \(1/|K|\) is 6.9 nm and the Debye length 12.9 nm. I choose \(|A|=0.05\) V with phase −60 degrees, so \(A=0.0250-0.0433i\) V.

With \(j_1=0.2327+0.4009i\), the slope at flat band is

\[
2(0.0250\times0.2327-0.0433\times0.4009)\ \mathrm V\simeq-0.023\ \mathrm V .
\]

The intensity must fall towards depletion. The full calculation puts the minimum at \(\psi_s=0.161\) V and \(E_s=0.0646\) MV/cm. The depletion law gives 0.0609 MV/cm, about 6% below the full value. Keeping the small \(\mathrm{Im}(c/K)\) raises the estimate only to 0.0614 MV/cm, so most of the gap comes from the neglected depletion-edge integral: here \(|\kappa|\) is only about 1.9. Its size, about 0.001 MV/cm after multiplying by \(K\), is not what matters. Its phase rotates roughly as \(e^{iKW}\) when the depletion width \(W\) changes, so the first bracket is no longer independent of bias. That slope, multiplied by the uncancelled bracket of about 0.05 MV/cm, displaces the minimum. With \(10^{16}\) cm⁻³ acceptors and \(|A|=0.02\) V at the same phase, the law and the full calculation agree to about 0.2%.

The gate voltage relative to flat band is the silicon drop plus the oxide drop. Continuity of the displacement makes the oxide field \(\varepsilon/\varepsilon_{\rm ox}=11.7/3.9=3\) times the silicon field, or 0.194 MV/cm. Over 10 nm this is 0.194 V, so

\[
V_{\min}-V_{FB}=0.161+0.194\simeq0.35\ \mathrm V .
\]

The intensity there is 0.47 of its flat-band value. It is 2.49 times the flat-band value at −0.5 V, and 1.48 times at +1 V, both measured from flat band. The curve therefore has an ordinary-looking minimum in the wrong place.

If you call this minimum flat band, you infer a false charge at the Si/SiO2 interface of number density

\[
N_{\rm false}=-\frac{C_{\rm ox}}{e}(V_{\min}-V_{FB})\simeq-7.6\times10^{11}\ \mathrm{cm^{-2}},
\]

where \(C_{\rm ox}\) is the oxide capacitance per area. The minus sign means apparent negative charge, since negative oxide charge shifts flat band to positive gate voltage.

Now change only the phase of \(A\), in steps of 45 degrees. The minimum ranges from −0.49 V to +0.42 V relative to flat band, and none of the eight phases puts it at zero. The negative entries are less secure, because a classical hole layer is assumed: at the most accumulated minimum the estimated quantum confinement length is 2.1 nm, not negligible beside 6.9 nm.

The quadrature case also occurs at moderate size. For \(A\) at −30 degrees the critical magnitude is 0.075 V. The computed curvature at flat band was tested at 0.7 and 1.4 times this value, and it is positive and negative respectively. In the second case the lowest intensity within ±2 V lies at +0.44 V.

### How this compares with a real capacitor

The doping and oxide thickness are example values, to be replaced by those of your wafer. The size and phase of \(A\) are model choices; they depend on the interface, gate, wavelength and geometry, so 0.35 V is not a prediction for your wafer.

The measurement itself disturbs one assumption, equilibrium in the dark. For chosen pulses of 100 nJ at 100 kHz in a spot of 0.5 mm radius, a rough diffusion estimate, for a wafer thick compared with the spot and without recombination or optical loss in the gate, gives a steady excess of \(6\times10^{15}\) cm⁻³ electron-hole pairs. Including them moves the minimum from 0.35 V to 0.22 V. Part of the reason can be seen from \(n_s=n_0e^u\): at the dark value \(u=0.161/0.0259\simeq6.2\), the excess electrons would reach about \(3\times10^{18}\) cm⁻³ at the surface, well above the doping. A given surface field then needs less band bending. At the dark surface field, this alone would lower the voltage to 0.29 V. The electron layer also changes the depth profile of the field, and with it \(J\), so the surface field at the minimum falls from 0.065 to 0.047 MV/cm. That accounts for the rest of the shift. If the carriers created by one whole pulse, \(2.6\times10^{16}\) cm⁻³, were already present, the minimum would be at 0.16 V. These estimates omit the field caused by unequal electron and hole diffusion. The steady value also depends strongly on the carrier lifetime and wafer thickness: for a 0.5 mm wafer with a lifetime of 10 to 100 µs it falls to roughly \(5\times10^{14}\) to \(3\times10^{15}\) cm⁻³, and the shift is correspondingly smaller.

Other corrections are smaller here. Heating the carriers and lattice to 350 K, with the optical constants held fixed, changes the offset of the minimum from flat band by about 2 mV. The flat-band voltage itself also depends on temperature and can move by tens of millivolts, carrying the minimum with it. The oxide has its own field-induced signal; for an assumed oxide-to-silicon susceptibility ratio of \(10^{-3}\), the minimum lies between 0.32 and 0.39 V for the eight relative phases tried. The oxide field stays below 2 MV/cm in a ±2 V sweep, against a rough breakdown field of 10 MV/cm. The estimated tunnelling exponent at a 2 V oxide drop is 93, so direct tunnelling is negligible. Light can still charge the oxide by exciting carriers over or into the barrier, which is not included here; a signal that drifts at fixed gate voltage is a warning of it.

### What the minimum can still tell you

Measuring the SH phase as well does not automatically cure the problem. In the surface-field regime,

\[
A+\frac{iE_s}{K}=\left(A+\frac{i\delta}{K}\right)+\frac{i(E_s-\delta)}{K}
\]

for any real \(\delta\). A different background and a different zero of field give the same complex signal. If most of the gate voltage also drops across the oxide, \(E_s\) is nearly linear in voltage, and a shift of field zero is nearly a shift of \(V_{FB}\). Data confined to this regime then give no reliable flat-band voltage, whether they form an intensity parabola or a phase-resolved line. In the worked case the silicon and oxide drops are comparable, so the curve's shape does carry some information, but extracting it requires the doping, optical constants and photocarrier density.

Take the absolute flat-band voltage from an independent measurement, such as your capacitance-voltage data. The SH minimum can then follow *changes*. In this model the minimum occurs at a fixed \(\psi_s\), so \(V_{\min}-V_{FB}\) is constant as long as \(A\), the optics, doping, oxide thickness, temperature and illumination stay fixed, the oxide's own SH signal is negligible, and the charge in interface traps does not change between flat band and the minimum. Under those conditions a shift of the minimum equals the shift of flat band. If a stress or anneal also alters the interface bonding or adds interface traps, this offset may change, and the flat-band voltage should be measured again. The numerical output below lists the values for each phase and correction.

## Calculated quantities

```
drive wavelength 800 nm, incidence 45 deg
Si index: drive 3.700+0.006j, SH 5.60+0.40j (rough)
permittivity Si 11.7, oxide 3.9; oxide 10 nm
acceptors 1e17 cm^-3, temperature 300 K
thermal voltage 0.02585 V, Debye length 12.93 nm
K = 0.1443 + 0.0064i nm^-1
coherent depth 1/|K| = 6.92 nm
j1 = 0.2327+0.4009j, j2 = -0.0500-0.0127j
|A| = 0.05 V, phase -60 deg (chosen)
slope dI/dpsi at flat band -0.02308 V
minimum: band bending 0.1606 V
minimum: Si surface field 0.0646 MV/cm
surface-field estimate 0.0609 MV/cm
minimum: V - V_FB = 0.3543 V
I_min / I_flatband = 0.4726
false oxide charge number -7.637e+11 cm^-2
1e16 cm^-3 test: field 0.02440, law 0.02435 MV/cm
V-V_FB -1.0 V: I/I_FB 3.762
V-V_FB -0.5 V: I/I_FB 2.493
V-V_FB +0.0 V: I/I_FB 1.000
V-V_FB +0.5 V: I/I_FB 0.546
V-V_FB +1.0 V: I/I_FB 1.478
phase -180 deg: V_min-V_FB +0.107 V
phase -135 deg: V_min-V_FB +0.270 V
phase  -90 deg: V_min-V_FB +0.415 V
phase  -45 deg: V_min-V_FB +0.259 V
phase   +0 deg: V_min-V_FB -0.391 V
phase  +45 deg: V_min-V_FB -0.491 V
phase  +90 deg: V_min-V_FB -0.274 V
phase +135 deg: V_min-V_FB -0.058 V
critical quadrature |A| 0.0753 V
its phase -30.1 deg
at 1.4 x critical: V_min-V_FB +0.438 V, interior True
laser: 100 nJ, 100 kHz, spot radius 0.5 mm (chosen)
photocarriers: pulse 2.64e+16, steady 6.10e+15 cm^-3
with pulse carriers: V_min-V_FB +0.1649 V
with steady carriers: V_min-V_FB +0.2155 V
with 350 K: V_min-V_FB +0.3521 V
oxide SH, assumed chi ratio 0.001: V_min 0.319 to 0.390 V
bulk holes / N_v 0.0040 (hole mass 1)
phase table, most accumulated: holes / N_v 0.108
its hole confinement length 2.11 nm (mass 0.3)
oxide field at main minimum 0.194 MV/cm
oxide field bound in sweep 2.0 MV/cm
tunnel exponent at 2 V 93.0 (barrier 3.1 eV, mass 0.4)
```
